# Trapped-Hole Yield per Absorbed Photon from a Negative Threshold Shift: a program that tests the result

```python
"""
Result under test: if a transfer-curve shift dV comes only from positive
charge at the insulator/semiconductor interface, the net trapped-hole yield is
    yield = C |dV| / (q * dose)
C: insulator capacitance per area, q: elementary charge, dose: absorbed
photons per area.  Lengths are in cm, potentials in V, unless a name or comment says so.
The independent road is a nonlinear Poisson solution of insulator plus film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
eps0 = const.epsilon_0 / 100.0             # F/cm

# Given data
shift_given = -3.0                         # V
cap = 35e-9                                # F/cm2
dose = 1e17                                # absorbed photons/cm2

# Rough typical or chosen parameters
eps_ins, eps_film = 3.9, 12.0
film_thick = 40e-7                         # cm
donors = 1e16                              # cm^-3
temp = 300.0                               # K
stress_bias = 20.0                         # magnitude, V
stress_time = 1e4                          # s
wavelength = 450e-9                        # m
absorptance = 0.01
barrier_eV, tunnel_mass = 3.0, 0.4         # hole barrier, mass in m_e
attempt_rate = 1e13                        # 1/s
breakdown_rough = 10.0                     # MV/cm
electron_mass_film = 0.34                  # in m_e

# The estimate
charge = cap * abs(shift_given)
holes = charge / q
hole_yield = holes / dose
ins_thick = eps_ins * eps0 / cap

# Tunnelling: WKB exponent and depth reached during stress
field = stress_bias / ins_thick            # V/cm, upper estimate
field_SI = field * 100.0
mass_SI = tunnel_mass * const.m_e
full_exponent = (4 * np.sqrt(2 * mass_SI) * (barrier_eV * q)**1.5
                 / (3 * const.hbar * q * field_SI))
log_attempts = np.log(attempt_rate * stress_time)
barrier_width_nm = barrier_eV / field_SI * 1e9
depth_nm = barrier_width_nm * (1 - (1 - log_attempts / full_exponent)**(2 / 3))
depth = depth_nm * 1e-7


def wkb_exponent(distance_nm):
    """Twice the integral of the decay constant in a tilted barrier."""
    def decay_per_nm(x_nm):
        height = max(barrier_eV - field_SI * x_nm * 1e-9, 0.0) * q
        return np.sqrt(2 * mass_SI * height) / const.hbar * 1e-9
    return 2 * quad(decay_per_nm, 0, distance_nm, epsabs=1e-9)[0]


assert abs(wkb_exponent(barrier_width_nm) / full_exponent - 1) < 1e-6
assert abs(wkb_exponent(depth_nm) / log_attempts - 1) < 1e-6

# Grid: gate at x=0, a node at the trap depth, a node at the interface
deep_part = np.linspace(0, ins_thick - depth, 31)
near_part = np.linspace(ins_thick - depth, ins_thick, 6)
film_part = np.linspace(ins_thick, ins_thick + film_thick, 161)
x = np.concatenate([deep_part, near_part[1:], film_part[1:]])
depth_node = len(deep_part) - 1
front_node = depth_node + len(near_part) - 1
steps = np.diff(x)
is_film = np.arange(len(steps)) >= front_node
link = np.where(is_film, eps_film, eps_ins) * eps0 / steps
film_width = np.zeros(len(x))
film_width[:-1] += 0.5 * steps * is_film
film_width[1:] += 0.5 * steps * is_film


def solve_stack(gate, fixed, temperature, states):
    """Return electron sheet density, front potential, peak density.

    fixed: positive charges per cm2 at each node.
    states: interface states per cm2 and eV, neutral at zero potential.
    """
    thermal = const.k * temperature / q
    phi = np.zeros(len(x))
    phi[0] = gate
    state_node = np.zeros(len(x))
    state_node[front_node] = states
    right = np.append(link[1:], 0.0)
    for _ in range(500):
        electrons = film_width * donors * np.exp(phi / thermal)
        flux = link * np.diff(phi)
        residual = np.append(flux[1:], 0.0) - flux
        residual += q * (film_width * donors - electrons + fixed
                         - state_node * phi)[1:]
        bands = np.zeros((3, len(x) - 1))
        bands[0, 1:] = link[1:]
        bands[1] = -(link + right) - q * (electrons / thermal + state_node)[1:]
        bands[2, :-1] = link[1:]
        change = solve_banded((1, 1), bands, -residual)
        phi[1:] += change
        if np.max(np.abs(change)) < 1e-9:
            density = donors * np.exp(phi[front_node:] / thermal)
            sheet = np.sum(film_width[front_node:] * density)
            return sheet, phi[front_node], density.max()
    raise RuntimeError("Poisson iteration did not converge")


def read_gate(read_density, fixed, temperature=temp, states=0.0):
    """Gate voltage at which the film holds the chosen electron density."""
    def mismatch(gate):
        sheet = solve_stack(gate, fixed, temperature, states)[0]
        return np.log(sheet / read_density)
    return brentq(mismatch, -9.0, 5.0, xtol=1e-9)


def sheet_at(node, amount):
    fixed = np.zeros(len(x))
    fixed[node] = amount
    return fixed


no_charge = np.zeros(len(x))
interface_charge = sheet_at(front_node, holes)

# Rigid shift at several densities, temperatures and state densities
computed_shifts = []
for read_density in (1e10, 1e11, 3e11):
    for temperature in (300.0, 333.0):
        for states in (0.0, 2e11):
            before = read_gate(read_density, no_charge, temperature, states)
            after = read_gate(read_density, interface_charge,
                              temperature, states)
            computed_shifts.append(after - before)
computed_shifts = np.array(computed_shifts)
assert np.max(np.abs(computed_shifts - shift_given)) < 1e-6

# Charge inside the insulator
read_main = 1e11
gate_before = read_gate(read_main, no_charge)
holes_deep = holes / (1 - depth / ins_thick)
shift_deep = read_gate(read_main, sheet_at(depth_node, holes_deep)) - gate_before
assert abs(shift_deep - shift_given) < 1e-6


# Charge inside the film: find the amount that gives the same shift
def amount_needed(profile):
    def mismatch(amount):
        return read_gate(read_main, amount * profile) - gate_before - shift_given
    return brentq(mismatch, 0.5 * holes, 1.1 * holes, rtol=1e-7)


holes_uniform = amount_needed(film_width / film_thick)
holes_back = amount_needed(sheet_at(len(x) - 1, 1.0))
back_lower_bound = holes / (1 + cap * film_thick / (eps_film * eps0))
assert back_lower_bound < holes_back < holes_uniform < holes

# New interface states distort the curve
new_states = 2e11                          # per cm2 and eV
distorted = []
for read_density in (1e10, 3e11):
    before = read_gate(read_density, no_charge)
    front_potential = solve_stack(before, no_charge, temp, 0.0)[1]
    after = read_gate(read_density, interface_charge, states=new_states)
    predicted = shift_given + q * new_states * front_potential / cap
    assert abs(after - before - predicted) < 1e-6
    distorted.append(after - before)

# Initial yield divided by average yield
trap_total = 1e12                          # cm^-2
filling = holes / trap_total
ratio_saturation = -np.log(1 - filling) / filling
release_time = 3e4                         # s
loss = stress_time / release_time
ratio_release = loss / (1 - np.exp(-loss))
for rate in (lambda u, n: ratio_saturation * (1 - filling * n),
             lambda u, n: ratio_release - loss * n):
    path = solve_ivp(rate, (0, 1), [0.0], rtol=1e-9, atol=1e-11)
    assert abs(path.y[0, -1] - 1) < 1e-6

# Measurement errors, one standard deviation
err_shift, err_cap, err_dose = 0.1 / abs(shift_given), 0.05, 0.10
err_yield = np.sqrt(err_shift**2 + err_cap**2 + err_dose**2)
rng = np.random.default_rng(4)
draws = rng.normal(size=(3, 200000))
sampled = (cap * (1 + err_cap * draws[0])
           * abs(shift_given) * (1 + err_shift * draws[1])
           / (q * dose * (1 + err_dose * draws[2])))
# The allowance covers second-order terms and sampling noise.
assert abs(np.std(sampled) / hole_yield / err_yield - 1) < 0.05

# Remaining scales
photon_eV = const.h * const.c / wavelength / q
absorbed_power = dose / stress_time * photon_eV * q
hole_supply = cap * stress_bias / q
log10_crossings = (np.log10(hole_supply) + log_attempts / np.log(10)
                   - full_exponent / np.log(10))
sheet_field = charge / (eps_ins * eps0)
band_density = 2 * (2 * np.pi * electron_mass_film * const.m_e * const.k * temp
                    / const.h**2)**1.5 * 1e-6
peak_before = solve_stack(gate_before, no_charge, temp, 0.0)[2]
assert field * 1e-6 < breakdown_rough
assert log10_crossings < 0
assert peak_before < 0.2 * band_density

print(f"given shift: {shift_given:.1f} V")
print(f"capacitance: {cap*1e9:.1f} nF/cm2")
print(f"absorbed dose: {dose:.1e} photons/cm2")
print(f"interface charge: {charge*1e6:.4f} uC/cm2")
print(f"trapped holes: {holes:.4e} cm^-2")
print(f"yield: {hole_yield:.4e} per absorbed photon")
print(f"photons per trapped hole: {1/hole_yield:.4e}")
print(f"typical hole spacing: {1e7/np.sqrt(holes):.1f} nm")
print(f"insulator rel. permittivity: {eps_ins:.1f}")
print(f"insulator thickness: {ins_thick*1e7:.1f} nm")
print(f"film thickness: {film_thick*1e7:.0f} nm")
print(f"film rel. permittivity: {eps_film:.1f}")
print(f"film donors: {donors:.1e} cm^-3")
print(f"Poisson shift, lowest: {computed_shifts.min():.6f} V")
print(f"Poisson shift, highest: {computed_shifts.max():.6f} V")
print(f"stress: {-stress_bias:.0f} V for {stress_time:.0e} s")
print(f"wavelength: {wavelength*1e9:.0f} nm")
print(f"photon energy: {photon_eV:.3f} eV")
print(f"absorbed power: {absorbed_power*1e6:.2f} uW/cm2")
print(f"assumed absorptance: {absorptance:.2f}")
print(f"incident power: {absorbed_power/absorptance*1e3:.3f} mW/cm2")
print(f"barrier: {barrier_eV:.1f} eV, mass: {tunnel_mass:.1f} m_e")
print(f"attempt rate: {attempt_rate:.0e} 1/s")
print(f"tunnelling trap depth: {depth_nm:.2f} nm")
print(f"yield at that depth: {holes_deep/dose:.3e}")
print(f"read density for film cases: {read_main:.1e} cm^-2")
print(f"yield, uniform film charge: {holes_uniform/dose:.3e}")
print(f"yield, back-face charge: {holes_back/dose:.3e}")
print(f"new interface states: {new_states:.1e} cm^-2 eV^-1")
print(f"shift with them at 1e10 cm^-2: {distorted[0]:.3f} V")
print(f"shift with them at 3e11 cm^-2: {distorted[1]:.3f} V")
print(f"available traps: {trap_total:.1e} cm^-2")
print(f"initial/average, saturation: {ratio_saturation:.3f}")
print(f"release time: {release_time:.1e} s")
print(f"initial/average, release: {ratio_release:.3f}")
print(f"errors shift, C, dose: {100*err_shift:.1f}, "
      f"{100*err_cap:.1f}, {100*err_dose:.1f} %")
print(f"error of yield: {100*err_yield:.1f} %")
print(f"stress field, upper estimate: {field*1e-6:.2f} MV/cm")
print(f"rough breakdown field: {breakdown_rough:.0f} MV/cm")
print(f"field scale of trapped sheet: {sheet_field*1e-6:.3f} MV/cm")
print(f"full-barrier exponent: {full_exponent:.1f}")
print(f"log10 crossings per cm2: {log10_crossings:.1f}")
print(f"peak electron density at read, before stress: {peak_before:.2e} cm^-3")
print(f"band density of states: {band_density:.2e} cm^-3")
print("tests ok")
```

Running it gives:

```
given shift: -3.0 V
capacitance: 35.0 nF/cm2
absorbed dose: 1.0e+17 photons/cm2
interface charge: 0.1050 uC/cm2
trapped holes: 6.5536e+11 cm^-2
yield: 6.5536e-06 per absorbed photon
photons per trapped hole: 1.5259e+05
typical hole spacing: 12.4 nm
insulator rel. permittivity: 3.9
insulator thickness: 98.7 nm
film thickness: 40 nm
film rel. permittivity: 12.0
film donors: 1.0e+16 cm^-3
Poisson shift, lowest: -3.000000 V
Poisson shift, highest: -3.000000 V
stress: -20 V for 1e+04 s
wavelength: 450 nm
photon energy: 2.755 eV
absorbed power: 4.41 uW/cm2
assumed absorptance: 0.01
incident power: 0.441 mW/cm2
barrier: 3.0 eV, mass: 0.4 m_e
attempt rate: 1e+13 1/s
tunnelling trap depth: 3.73 nm
yield at that depth: 6.811e-06
read density for film cases: 1.0e+11 cm^-2
yield, uniform film charge: 6.247e-06
yield, back-face charge: 5.982e-06
new interface states: 2.0e+11 cm^-2 eV^-1
shift with them at 1e10 cm^-2: -3.038 V
shift with them at 3e11 cm^-2: -2.923 V
available traps: 1.0e+12 cm^-2
initial/average, saturation: 1.625
release time: 3.0e+04 s
initial/average, release: 1.176
errors shift, C, dose: 3.3, 5.0, 10.0 %
error of yield: 11.7 %
stress field, upper estimate: 2.03 MV/cm
rough breakdown field: 10 MV/cm
field scale of trapped sheet: 0.304 MV/cm
full-barrier exponent: 110.7
log10 crossings per cm2: -18.5
peak electron density at read, before stress: 3.69e+16 cm^-3
band density of states: 4.97e+18 cm^-3
tests ok
```
